# Why blocking cation transport slows alumina growth only so far: a program that tests the result

```python
"""
Result under test: in an Al2O3 scale with fast electrons, blocking cation
boundary transport by a factor b gives K(b) = b*K_Al + K_O.  Its greatest
benefit is K(1)/K(0) = 1 + K_Al/K_O.  K is defined by X*dX/dt = K.

X: scale thickness; u: oxygen chemical potential / kT, zero at the metal;
U: its total rise; a, o, e: cation, oxygen and electronic coefficients,
each conductivity*kT/(4*q^2*n_O), where q is the elementary charge and n_O
the oxygen number density; theta: fraction of blocked boundary cation sites.
Rate constants are in um^2/h.  Model inputs are round values.
"""
import math
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import spsolve

temperature = 1473.0
gas_pressure, metal_pressure = 0.2, 1e-26
K_Al, K_O = 0.12, 0.03
hours = 100.0
U = 0.5 * math.log(gas_pressure / metal_pressure)
K_total = K_Al + K_O
bound = K_total / K_O


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Defect exponents from mass action and full charge neutrality.
def vacancies(pressure):
    def charge(log_n):
        n = math.exp(log_n)
        return (3 * pressure**0.75 * n**3 + n
                - 2 / (n**2 * pressure**0.5) - 1 / n)
    n = math.exp(brentq(charge, -60, 60))
    return pressure**0.75 * n**3, 1 / (n**2 * pressure**0.5)


cation_exponent = math.log10(vacancies(1e17)[0] / vacancies(1e16)[0])
oxygen_exponent = math.log10(vacancies(1e-16)[1] / vacancies(1e-17)[1])
assert abs(cation_exponent - 3 / 16) < 1e-3
assert abs(oxygen_exponent + 1 / 6) < 1e-3

# Pressure is proportional to exp(2*u), hence these slopes in u.
cation_slope, oxygen_slope = 3 / 8, 1 / 3
cation_edge = K_Al * cation_slope / (1 - math.exp(-cation_slope * U))
oxygen_edge = K_O * oxygen_slope / (1 - math.exp(-oxygen_slope * U))


def uniform(b, electron_ratio):
    electronic = electron_ratio * K_total / U
    return lambda u: (b * K_Al / U, K_O / U, electronic)


def graded(b, hole_ratio, electron_ratio):
    def coefficients(u):
        # The clip only limits trial steps beyond the physical interval.
        u = min(max(u, -1.0), U + 2.0)
        a = cation_edge * math.exp(cation_slope * (u - U))
        o = oxygen_edge * math.exp(-oxygen_slope * u)
        return b * a, o, hole_ratio * a + electron_ratio * o
    return coefficients


def local_transport(coefficients, u, growth):
    """Solve the currents for the gradients of u and electron potential."""
    a, o, e = coefficients(u)
    oxygen_row = o * np.array([1.0, 2.0])
    cation_row = -(2 / 3) * a * np.array([-1.5, -3.0])
    electron_row = np.array([0.0, 2 * e])
    ionic_row = oxygen_row + cation_row
    gradients = np.linalg.solve(
        np.array([ionic_row, ionic_row + electron_row]),
        np.array([growth, 0.0]))
    return gradients[0], float(cation_row @ gradients)


def direct_constant(coefficients):
    """Find the growth constant by shooting through a unit thickness."""
    def past_gas(x, state):
        return state[0] - U - 1.0
    past_gas.terminal = True
    past_gas.direction = 1

    def miss(growth):
        solution = solve_ivp(
            lambda x, y: [local_transport(coefficients, y[0], growth)[0]],
            (0, 1), [0.0], method="LSODA", events=past_gas,
            rtol=1e-7, atol=1e-8)
        assert solution.success
        return solution.y[0, -1] - U
    return brentq(miss, 1e-4, 1.0, xtol=1e-10, rtol=1e-8)


def integral_constant(coefficients):
    def integrand(u):
        a, o, e = coefficients(u)
        return (a + o) * e / (a + o + e)
    return quad(integrand, 0, U, epsabs=1e-12, epsrel=1e-9, limit=200)[0]


# Additivity for uniform and strongly graded transport.
fast = 1e5
direct_graded = {}
for b in (1.0, 0.1, 0.0):
    direct_graded[b] = direct_constant(graded(b, fast, fast))
    assert close(direct_graded[b], b * K_Al + K_O, 3e-4)
direct_open = direct_constant(uniform(1, fast))
direct_blocked = direct_constant(uniform(0, fast))
assert close(direct_open, K_total, 1e-4)
assert close(direct_blocked, K_O, 1e-4)
assert close(direct_open / direct_blocked, bound, 2e-4)

# Finite electronic conduction can lower or raise the available ratio.
electronic_benefits = []
for family, arguments in ((uniform, (10,)), (graded, (10, 3)),
                          (graded, (3, 10))):
    constants = []
    for b in (1, 0):
        coefficients = family(b, *arguments)
        direct = direct_constant(coefficients)
        assert close(direct, integral_constant(coefficients), 3e-4)
        constants.append(direct)
    assert constants[0] > constants[1]
    electronic_benefits.append(constants[0] / constants[1])
assert electronic_benefits[0] < bound
assert electronic_benefits[1] > bound
assert electronic_benefits[2] < bound

# Local shares differ from the integrated share in a graded scale.
shares = []
for u in (0.0, U):
    coefficients = graded(1, fast, fast)
    _, cation_rate = local_transport(coefficients, u, direct_graded[1.0])
    a, o, _ = coefficients(u)
    share = cation_rate / direct_graded[1.0]
    assert abs(share - a / (a + o)) < 1e-8
    shares.append(share)
metal_cation_share, gas_cation_share = shares
interior_change = metal_cation_share - gas_cation_share
assert interior_change < 0


# A boundary plane as a resistor lattice with blocked cation sites.
def transmitted_fraction(is_open):
    size = len(is_open)
    count = size * size
    number = np.arange(count).reshape(size, size)
    first = np.concatenate((number[:, :-1].ravel(), number.ravel()))
    second = np.concatenate((number[:, 1:].ravel(),
                             np.roll(number, -1, axis=0).ravel()))
    flat = is_open.ravel()
    usable = flat[first] & flat[second]
    graph = coo_matrix((np.ones(usable.sum()),
                        (first[usable], second[usable])),
                       shape=(count, count)).tocsr()
    graph = graph + graph.T
    labels = connected_components(graph, directed=False)[1]
    left = number[is_open[:, 0], 0]
    right = number[is_open[:, -1], -1]
    spanning = np.intersect1d(labels[left], labels[right])
    if len(spanning) == 0:
        return 0.0
    active = np.flatnonzero(np.isin(labels, spanning) & flat)
    source = np.zeros(count)
    electrodes = np.zeros(count)
    # A half-length bond to an electrode has twice the conductance.
    source[number[:, 0]] = 2
    electrodes[number[:, 0]] += 2
    electrodes[number[:, -1]] += 2
    degree = np.asarray(graph.sum(axis=1)).ravel()
    matrix = (diags(degree + electrodes) - graph).tocsr()
    potential = spsolve(matrix[active][:, active].tocsc(), source[active])
    return float(np.sum(source[active] * (1 - potential)))


green_difference = quad(
    lambda k: (1 - math.cos(2 * k))
    / math.sqrt((4 - 2 * math.cos(k))**2 - 4) / math.pi,
    0, math.pi)[0]
assert abs(green_difference - (1 - 2 / math.pi)) < 1e-7
single = np.ones((41, 41), dtype=bool)
assert abs(transmitted_fraction(single) - 1) < 1e-10
single[20, 20] = False
blocking_slope = (1 - transmitted_fraction(single)) * single.size
assert abs(blocking_slope - math.pi) < 0.01

random = np.random.default_rng(12)
network = {}
for theta in (0.05, 0.10, 0.20, 0.30, 0.60):
    samples = []
    for _ in range(12):
        sites = np.ones(50 * 50, dtype=bool)
        sites[random.permutation(2500)[:round(2500 * theta)]] = False
        samples.append(transmitted_fraction(sites.reshape(50, 50)))
    network[theta] = (np.mean(samples),
                      np.std(samples, ddof=1) / math.sqrt(len(samples)))
    assert network[theta][0] < 1 - theta
assert network[0.60][0] < 1e-3
b_network = network[0.20][0]
assert close(direct_constant(uniform(b_network, fast)),
             b_network * K_Al + K_O, 1e-4)


# Time integration separates total growth from oxygen-supplied oxide.
def grow(K):
    solution = solve_ivp(lambda t, y: [K / y[0], K_O / y[0]],
                         (0, hours), [1e-3, 0], method="LSODA",
                         rtol=1e-9, atol=1e-11)
    assert solution.success
    return solution.y[:, -1]


thickness_open, oxygen_open = grow(direct_open)
thickness_blocked, oxygen_blocked = grow(direct_blocked)
assert close(thickness_open, math.sqrt(2 * K_total * hours), 1e-3)
assert close(thickness_blocked, math.sqrt(2 * K_O * hours), 1e-3)
assert close(oxygen_open, K_O * math.sqrt(2 * hours / K_total), 1e-3)
assert close(oxygen_blocked, K_O * math.sqrt(2 * hours / K_O), 1e-3)
assert oxygen_blocked > oxygen_open

# Sizes of neglected effects, with round illustrative inputs.
grain_um, boundary_um, diffusivity_ratio = 1.0, 0.001, 1e5
area_fraction = 2 * boundary_um / grain_um
leak = 1 / (diffusivity_ratio * area_fraction)
leaky_benefit = K_total * (1 + leak) / (K_O * (1 + leak) + K_Al * leak)
grain_ratio, oxygen_factor = 0.7, 0.5
initial_um, delay_hours = 0.1, 5.0
initial_thickness = math.sqrt(initial_um**2 + 2 * K_O * hours)
delayed_thickness = math.sqrt(
    2 * K_total * delay_hours + 2 * K_O * (hours - delay_hours))
oxygen_diffusivity = K_O / U * 1e-12 / 3600

print(f"Temperature: {temperature:.0f} K; time: {hours:.0f} h")
print(f"Oxygen pressure, gas: {gas_pressure:.1f} bar")
print(f"Oxygen pressure, metal side: {metal_pressure:.0e} bar")
print(f"Potential rise U: {U:.3f} (dimensionless)")
potential_eV = U * Boltzmann * temperature / elementary_charge
print(f"Oxygen potential rise: {potential_eV:.3f} eV per atom")
print(f"Input K_Al: {K_Al:.3f} um^2/h; K_O: {K_O:.3f} um^2/h")
print(f"Untreated K: {K_total:.3f} um^2/h = {K_total*1e-12/3600:.2e} m^2/s")
print(f"Integrated oxygen share f_O: {K_O/K_total:.3f}")
print(f"Direct uniform K, open: {direct_open:.6f} um^2/h")
print(f"Direct uniform K, blocked: {direct_blocked:.6f} um^2/h")
for b, value in direct_graded.items():
    print(f"Direct graded K, b={b:.1f}: {value:.6f} um^2/h")
print(f"Greatest rate reduction: {bound:.3f} times")
print(f"Greatest thickness reduction: {math.sqrt(bound):.3f} times")
print(f"Untreated thickness: {thickness_open:.3f} um")
print(f"Fully cation-blocked thickness: {thickness_blocked:.3f} um")
print(f"Oxygen-supplied oxide, untreated: {oxygen_open:.3f} um")
print(f"Oxygen-supplied oxide, blocked: {oxygen_blocked:.3f} um")
for b in (0.5, 0.1, 0.01):
    print(f"Rate reduction at b={b:.2f}: {K_total/(b*K_Al+K_O):.3f} times")
print(f"Lattice Green difference: {green_difference:.6f}")
print(f"Single-site blocking slope: {blocking_slope:.4f}")
print("Network: 50 x 50 sites, 12 samples per coverage")
for theta, (b, error) in network.items():
    K = b * K_Al + K_O
    print(f"theta={theta:.2f}: b={b:.3f} +/- {error:.3f}, "
          f"K={K:.4f} um^2/h, benefit={K_total/K:.2f}, "
          f"X={math.sqrt(2*K*hours):.2f} um")
print(f"Cation vacancy pressure exponent: {cation_exponent:.5f}")
print(f"Oxygen vacancy pressure exponent: {oxygen_exponent:.5f}")
print(f"Graded cation share at gas: {gas_cation_share:.6f}")
print(f"Graded oxygen share at metal: {1-metal_cation_share:.6f}")
print(f"Interior oxide change / net growth: {interior_change:.6f}")
print("Electronic/ionic ratio 10 in untreated uniform scale: "
      f"benefit {electronic_benefits[0]:.3f}")
print("Graded hole/cation 10, electron/oxygen 3: "
      f"benefit {electronic_benefits[1]:.3f}")
print("Graded hole/cation 3, electron/oxygen 10: "
      f"benefit {electronic_benefits[2]:.3f}")
print(f"Grain size: {grain_um:.1f} um; boundary width: {boundary_um:.3f} um")
print(f"Boundary area fraction: {area_fraction:.4f}")
print(f"Effective oxygen diffusivity: {oxygen_diffusivity:.2e} m^2/s")
print("Oxygen boundary diffusivity: "
      f"{oxygen_diffusivity/area_fraction:.2e} m^2/s")
print(f"Boundary/lattice diffusivity ratio input: {diffusivity_ratio:.0e}")
print(f"Lattice/boundary flux: {leak:.4f}; benefit: {leaky_benefit:.3f}")
print(f"Treated/untreated grain size {grain_ratio:.1f}: "
      f"benefit {bound*grain_ratio:.3f}")
print(f"Oxygen transport factor {oxygen_factor:.1f}: "
      f"limit {K_total/(oxygen_factor*K_O):.3f}")
print(f"Initial oxide {initial_um:.1f} um: blocked X={initial_thickness:.3f} um")
print(f"Blocking delayed {delay_hours:.0f} h: X={delayed_thickness:.3f} um")
print("every check passed")
```

It prints:

```
Temperature: 1473 K; time: 100 h
Oxygen pressure, gas: 0.2 bar
Oxygen pressure, metal side: 1e-26 bar
Potential rise U: 29.129 (dimensionless)
Oxygen potential rise: 3.697 eV per atom
Input K_Al: 0.120 um^2/h; K_O: 0.030 um^2/h
Untreated K: 0.150 um^2/h = 4.17e-17 m^2/s
Integrated oxygen share f_O: 0.200
Direct uniform K, open: 0.149999 um^2/h
Direct uniform K, blocked: 0.030000 um^2/h
Direct graded K, b=1.0: 0.149998 um^2/h
Direct graded K, b=0.1: 0.042000 um^2/h
Direct graded K, b=0.0: 0.030000 um^2/h
Greatest rate reduction: 5.000 times
Greatest thickness reduction: 2.236 times
Untreated thickness: 5.477 um
Fully cation-blocked thickness: 2.449 um
Oxygen-supplied oxide, untreated: 1.095 um
Oxygen-supplied oxide, blocked: 2.448 um
Rate reduction at b=0.50: 1.667 times
Rate reduction at b=0.10: 3.571 times
Rate reduction at b=0.01: 4.808 times
Lattice Green difference: 0.363380
Single-site blocking slope: 3.1387
Network: 50 x 50 sites, 12 samples per coverage
theta=0.05: b=0.849 +/- 0.001, K=0.1319 um^2/h, benefit=1.14, X=5.14 um
theta=0.10: b=0.705 +/- 0.002, K=0.1146 um^2/h, benefit=1.31, X=4.79 um
theta=0.20: b=0.433 +/- 0.004, K=0.0819 um^2/h, benefit=1.83, X=4.05 um
theta=0.30: b=0.195 +/- 0.005, K=0.0534 um^2/h, benefit=2.81, X=3.27 um
theta=0.60: b=0.000 +/- 0.000, K=0.0300 um^2/h, benefit=5.00, X=2.45 um
Cation vacancy pressure exponent: 0.18750
Oxygen vacancy pressure exponent: -0.16667
Graded cation share at gas: 0.999987
Graded oxygen share at metal: 0.999919
Interior oxide change / net growth: -0.999905
Electronic/ionic ratio 10 in untreated uniform scale: benefit 4.636
Graded hole/cation 10, electron/oxygen 3: benefit 5.800
Graded hole/cation 3, electron/oxygen 10: benefit 4.299
Grain size: 1.0 um; boundary width: 0.001 um
Boundary area fraction: 0.0020
Effective oxygen diffusivity: 2.86e-19 m^2/s
Oxygen boundary diffusivity: 1.43e-16 m^2/s
Boundary/lattice diffusivity ratio input: 1e+05
Lattice/boundary flux: 0.0050; benefit: 4.902
Treated/untreated grain size 0.7: benefit 3.500
Oxygen transport factor 0.5: limit 10.000
Initial oxide 0.1 um: blocked X=2.452 um
Blocking delayed 5 h: X=2.683 um
every check passed
```
